How much positive-feedback iR compensation can a potentiostat take before it oscillates?

QUESTION

A thin metal film on a piece of wafer is my working electrode, in THF with a supporting electrolyte. The counter electrode sits behind a frit, so the resistance on the counter side is large. The potentiostat measures the current i and adds a voltage f·Ru·i to its command, where Ru is the uncompensated resistance and f is the fraction fed back.

How does the damping of the loop depend on f, and at which f does the loop become unstable? Does the frit move that limit? I would like to see the answer both from the motion in time and from the frequency response.

For numbers, please use a model cell with these assumed values: Ru = 500 Ω, counter-side resistance Rc = 9500 Ω with the frit and 500 Ω without it, interfacial capacitance Cd = 100 nF, and an amplifier with assumed unity-gain angular frequency ω₀ = 6 × 10⁵ s⁻¹.


ANSWER

Short version. With Rt = Rc + Ru, the natural modes e^(st) of the loop obey

(Rt·Cd/ω₀)·s² + [1/ω₀ + (1 − f)·Ru·Cd]·s + 1 = 0.

The damping ratio is

ζ = [1/ω₀ + (1 − f)·Ru·Cd] / [2·√(Rt·Cd/ω₀)],

and the loop is unstable for

f > fc = 1 + 1/(ω₀·Ru·Cd).

The frit leaves fc where it is, but it lowers the damping at every f below fc.


1. CIRCUIT AND SIGNS

The working electrode is held at ground by an ideal current follower. All potentials are measured from there. Current is positive when it flows through the solution from the counter electrode to the working electrode.

Let v be the potential of the solution just outside the interface, relative to the metal. This is the negative of the usual electrode potential, apart from a constant offset, which is dropped. The interface is a pure capacitor, so

i = Cd·dv/dt.

The reference electrode draws no current. It senses the interface plus the drop across Ru:

vr = v + Ru·i.

The amplifier output vo drives the whole path:

vo = v + Rt·i.

Here Rc contains the solution on the counter side, the frit and any output resistance of the amplifier. The counter electrode's own interface is taken to have no impedance.

The amplifier has gain ω₀/s, which means that it integrates its differential input:

dvo/dt = ω₀·(E + f·Ru·i − vr).

E is the command, in the same sign convention as v. The term f·Ru·i is the positive feedback, and it arrives without delay. I take f ≥ 0 and all of Ru, Rc, Cd and ω₀ positive and constant.

Two time constants keep the algebra short:

τu = Ru·Cd and τt = Rt·Cd.

In the model cell τu = 50.0 µs, while τt = 1000 µs with the frit and 100 µs without it.


2. FIRST DERIVATION: MOTION IN TIME

The state of the circuit is given by v and vo. The current is (vo − v)/Rt, so the two state equations are

dv/dt = (vo − v)/τt,

dvo/dt = ω₀·[E − v − (1 − f)·(Ru/Rt)·(vo − v)].

The first equation gives vo = v + τt·v′, where a prime denotes a time derivative. Differentiating,

dvo/dt = v′ + τt·v″.

In the second equation, (Ru/Rt)·(vo − v) = Ru·i = τu·v′. Setting the two expressions for dvo/dt equal gives

v′ + τt·v″ = ω₀·[E − v − (1 − f)·τu·v′].

Dividing by ω₀ and collecting terms,

(τt/ω₀)·v″ + [1/ω₀ + (1 − f)·τu]·v′ + v = E.

For free motion set E = 0 and try v = e^(st). The result is the quadratic stated at the top.

Damping. The standard form of a second-order system is

v″/ωn² + (2ζ/ωn)·v′ + v = E.

Comparing the v″ terms gives the natural angular frequency

ωn = √(ω₀/τt).

Comparing the v′ terms gives 2ζ/ωn = 1/ω₀ + (1 − f)·τu. Hence

ζ = (ωn/2)·[1/ω₀ + (1 − f)·τu] = [1/ω₀ + (1 − f)·τu] / [2·√(τt/ω₀)].

Stability. The two roots have

product = ω₀/τt,

sum = −[1 + ω₀·(1 − f)·τu]/τt.

The product is positive. The roots are therefore either a complex-conjugate pair or two real numbers of equal sign. In both cases their real parts have the sign of the sum. The free motion decays when the sum is negative, which requires

1 + ω₀·(1 − f)·τu > 0, or f < 1 + 1/(ω₀·τu).

At equality the sum vanishes and the roots are ±jωn, with j² = −1: an oscillation of constant amplitude. Just above the limit, for −1 < ζ < 0, the motion is an oscillation that grows. For ζ ≤ −1 both roots are real and positive, and the growth is no longer oscillatory.

Ringing is a different matter from instability. The free motion already oscillates, with decaying amplitude, when 0 < ζ < 1.

Step response. Let the loop start at rest with v = 0 and vo = 0, and let E jump to a constant value E₀. Since vo is an integral, it does not jump, so v′ also starts at zero. For 0 < ζ < 1 define ωd = ωn·√(1 − ζ²). The solution is

v/E₀ = 1 − e^(−ζωn·t)·[cos(ωd·t) + (ζωn/ωd)·sin(ωd·t)].

Its derivative is (ωn²/ωd)·e^(−ζωn·t)·sin(ωd·t), which first returns to zero at t = π/ωd. At that moment v exceeds E₀ by the fraction

overshoot = exp[−πζ/√(1 − ζ²)].


3. SECOND DERIVATION: FREQUENCY RESPONSE

This route starts again from the circuit and uses sinusoidal signals proportional to e^(jωt). It finds the stability limit by Nyquist's criterion, without solving for any root, and then reads the damping from the driven response.

Return ratio. Set E = 0 and cut the loop at the amplifier's differential input. Apply a test signal e there. The output is

vo = ω₀·e/(jω),

and the current it drives is

i = vo·jωCd/(1 + jωτt).

The signal that comes back to the cut is

f·Ru·i − vr = −i·[(1 − f)·Ru + 1/(jωCd)].

Call this −T·e. With the abbreviation a = (1 − f)·τu,

T(jω) = ω₀·(1 + jωa) / [jω·(1 + jωτt)].

The closed loop can sustain a mode e^(st) when the returned signal equals the applied one, that is, when 1 + T(s) = 0. Because Rc > 0 and f ≥ 0, a is smaller than τt, so the numerator of T cancels neither of its poles.

The curve. Separating real and imaginary parts,

Re T = −ω₀·(τt − a)/(1 + ω²τt²),

Im T = −(ω₀/ω)·(1 + ω²aτt)/(1 + ω²τt²).

For f ≤ 1, a is not negative, and Im T < 0 at every positive frequency. The curve stays below the real axis.

For f > 1, a is negative. The curve then crosses the real axis once, going upward, at

ω² = 1/[(f − 1)·τu·τt].

At this frequency 1 + ω²τt² = (τt − a)/(−a), and the crossing point is

T = ω₀·a = −ω₀·(f − 1)·τu.

Counting. T has poles at s = 0 and s = −1/τt, and none in the right half-plane. Take a contour that runs up the imaginary axis, passes the origin by a small semicircle on its right, and closes through a large semicircle on the right. By Nyquist's criterion, the number of unstable modes equals the number of clockwise turns that 1 + T makes around zero.

On the large semicircle T tends to zero, which adds no turn. On the small one T ≈ ω₀/s, whose phase changes by −π. What remains is the imaginary axis, whose two halves contribute equally.

As ω rises from 0 to infinity, the phase of 1 + T starts at −π/2, and 1 + T ends at the point 1.

– If the curve of T does not cross the real axis, or crosses it to the right of −1, the phase rises by π/2. The total is 2·(π/2) − π = 0, so there is no unstable mode.

– If it crosses to the left of −1, then 1 + T goes around zero the other way and its phase changes by −3π/2. The total is 2·(−3π/2) − π = −4π. That is two clockwise turns, hence two unstable modes.

The limit is the curve that passes through −1:

ω₀·(f − 1)·τu = 1, or f = 1 + 1/(ω₀·τu).

The crossing frequency there is ω² = ω₀/τt. Instability therefore sets in as an oscillation at ωn, in agreement with the first derivation.

Damping. Close the loop again and ask which command E is needed to make the interface follow a sinusoid of amplitude 1. Work backward through the circuit:

– The current is jωCd.

– The reference senses 1 + jωτu.

– The amplifier output must be 1 + jωτt.

– The differential input must therefore be (jω/ω₀)·(1 + jωτt).

The command equals the differential input plus the reference signal minus the feedback signal jωfτu:

E = (jω/ω₀)·(1 + jωτt) + 1 + jωτu − jωfτu

= (1 − ω²τt/ω₀) + jω·[1/ω₀ + (1 − f)·τu].

For a standard second-order system with unit gain at zero frequency, the same quantity is 1 − ω²/ωn² + 2jζω/ωn. At ω = ωn its real part vanishes and 2jζ is left: the interface lags the command by a quarter cycle, and the command amplitude is 2ζ for ζ > 0.

In our loop the real part vanishes at ω = √(ω₀/τt). The imaginary part there is

2ζ = √(ω₀/τt)·[1/ω₀ + (1 − f)·τu].

This is the damping ratio found before. Replacing jω by s in E and setting E = 0 gives the quadratic as well.


4. WHAT THE FRIT DOES

Rt is absent from fc. The sum of the roots shows why: Rt appears there as a common factor 1/Rt, which changes the size of the sum but not its sign.

At fixed f < fc, however, ζ is proportional to 1/√Rt. In the model cell the frit divides ζ by 3.16. The limit is fc = 1.033 with or without the frit. The damping ratios are:

f | ζ with frit | ζ without frit
0 | 0.633 | 2.00
0.5 | 0.327 | 1.03
0.9 | 0.0816 | 0.258
1 | 0.0204 | 0.0645
1.05 | −0.0102 | −0.0323

The last row lies above fc, and both of its damping ratios are negative.

At f = 0.9 a command step makes the interface overshoot by 77.3 percent with the frit and by 43.2 percent without it. The ringing dies away as e^(−ζωn·t), with time constant

1/(ζωn) = 2τt/[1 + ω₀·(1 − f)·τu].

This is proportional to Rt. It is 500 µs with the frit and 50.0 µs without it.

To choose f for a wanted damping ratio, solve the formula for f:

f = fc − (2ζ/Ru)·√[Rt/(ω₀·Cd)].

For ζ = 0.5 the model cell allows f = 0.217 with the frit and f = 0.775 without it. Lower counter-side resistance therefore permits more compensation at the same damping, although it does not raise fc.


5. WHY f = 1 IS STILL STABLE IN THIS MODEL

Replace v′ by i/Cd in the differential equation:

(Rt/ω₀)·di/dt + [(1 − f)·Ru + 1/(ω₀·Cd)]·i + v = E.

This is a series circuit of an inductance Rt/ω₀, a resistance and the capacitance Cd. The feedback cancels the part Ru of the resistance. The finite speed of the amplifier adds 1/(ω₀·Cd), which is 16.7 Ω in the model cell. The loop becomes unstable when the excess feedback (f − 1)·Ru exceeds this remainder.

A faster amplifier brings fc closer to 1. For f < 1 there is also a floor under the damping that no choice of ω₀ can break. The sum of two positive numbers is at least twice the square root of their product. Applied to 1/ω₀ and (1 − f)·τu, this gives

ζ ≥ √[(1 − f)·Ru/Rt],

with equality at ω₀ = 1/[(1 − f)·τu]. With the frit and f = 0.9, the floor is 0.0707.


6. WHAT EACH ROUTE ASSUMES

Both routes use the circuit of section 1: constant resistances, a purely capacitive interface, no current into the reference electrode, an ideal current follower, undelayed feedback, and an amplifier with gain ω₀/s at all frequencies that does not saturate.

The first derivation assumes in addition that

– two state variables, v and vo, describe the circuit completely;

– for the overshoot formula, the loop starts at rest and 0 < ζ < 1.

Its stability test is the sign of the sum of two roots whose product is positive. It relies on the equation being of second order.

The second derivation assumes in addition that

– Nyquist's criterion applies: T is a rational function that tends to zero at large |s|, has no pole in the right half-plane, and has a pole at the origin that the contour passes on the right;

– no pole of T is cancelled by its numerator, which Rc > 0 and f ≥ 0 ensure;

– for the damping to be read from a steady sinusoid, the free motion has died away, which requires f < fc. Above fc, the formula for E still supplies the coefficients of the quadratic, but the loop does not settle to that sinusoid.